# Uniform lowering of triangular-well subbands by a high finite barrier

## Definitions and conventions

An electron of charge $-e$, with $e>0$, moves along $z$, normal to a heterointerface at $z=0$. Its potential energy is

$$V(z)=eFz\quad(z>0),\qquad V(z)=V_0\quad(z<0),$$

where $F>0$ is the magnitude of the field. The force on the electron has magnitude $eF$ and pushes it towards the interface. Energies are counted from the well bottom at $z=0^+$. The effective mass $m$ is the same on both sides, and motion in the plane separates off. A subband energy is then a bound level $E$ of

$$-\frac{\hbar^2}{2m}\psi''+V(z)\psi=E\psi .$$

Since potential and mass are finite, $\psi$ and $\psi'$ are continuous at $z=0$. Wavefunctions are taken real. Define

$$L=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\quad \kappa_0=\frac{\sqrt{2mV_0}}{\hbar},\quad \kappa(E)=\frac{\sqrt{2m(V_0-E)}}{\hbar},\quad q=\kappa_0L .$$

From $L^3=\hbar^2/(2meF)$ follows $2mL^2/\hbar^2=1/(eFL)$, and therefore

$$q^2=\frac{V_0}{eFL}.\tag{1}$$

The Airy function $\mathrm{Ai}$ is the solution of $\mathrm{Ai}''(x)=x\,\mathrm{Ai}(x)$ that decays for $x\to+\infty$. Its zeros are $-a_n$ and those of its derivative are $-a_n'$, with $n=1,2,\dots$ and $0<a_1'<a_1<a_2'<a_2<\dots$

## The theorem

**Theorem.** Let $E_n^\infty=a_n\,eFL$ be the levels for an impenetrable wall at $z=0$. For fixed $n$ and $q\to\infty$, the level $E_n$ of the finite barrier lies below $E_n^\infty$ by

$$\Delta_n=\frac{eF}{\kappa_0}\left[1+\frac{E_n^\infty}{6V_0}-\frac{eF}{4\kappa_0V_0}+O(q^{-4})\right].\tag{2}$$

The leading term $eF/\kappa_0$ is the same for every $n$.

At fixed field, $q\to\infty$ means a high barrier. At fixed barrier it means a weak field, because $q\propto F^{-1/3}$. The limit is taken at fixed $n$: the statement concerns levels well below the barrier top, $E_n^\infty\ll V_0$, and is not uniform in $n$.

## Lemma 1: the levels and the displaced wall

**Lemma 1.** If $q^2>a_n$, there is one and only one level of the form $E_n=(a_n-\delta_n)eFL$ with $0<\delta_n<a_n-a_n'$. It satisfies

$$\frac{\mathrm{Ai}'(-a_n+\delta_n)}{\mathrm{Ai}(-a_n+\delta_n)}=\sqrt{q^2-a_n+\delta_n},\tag{3}$$

and $\delta_n\to0$ as $q\to\infty$.

*Proof.* For $z>0$ put $x=z/L-E/(eFL)$. Then $\psi''=L^{-2}d^2\psi/dx^2$ and $eFz-E=eFL\,x$. Because $\hbar^2/(2mL^2)=eFL$, the wave equation becomes $d^2\psi/dx^2=x\psi$, whose decaying solution is $\mathrm{Ai}(x)$. A hard wall requires $\mathrm{Ai}(-E/eFL)=0$, which gives $E_n^\infty=a_neFL$.

For $z<0$ the decaying solution is $e^{\kappa(E)z}$, so $\psi'(0)/\psi(0)=\kappa(E)$. On the well side the same ratio is $\mathrm{Ai}'/(L\,\mathrm{Ai})$ at $x=-E/(eFL)$. Multiplication by $L$, with (1), gives $\kappa(E)L=\sqrt{q^2-E/(eFL)}$, which is (3).

Let $R(x)=\mathrm{Ai}'(x)/\mathrm{Ai}(x)$. Differentiation and the Airy equation give $R'=x-R^2$, which is negative for $x<0$. As $\delta$ runs from $0$ to $a_n-a_n'$, the left side of (3) therefore falls steadily from $+\infty$ to $0$, while the right side is positive and rises. They cross once. As $q\to\infty$ the right side grows without bound, so the crossing moves to $\delta=0$. ∎

**Remark: why the lowering can be uniform.** Continue the solution $\mathrm{Ai}(x)$ of the well to negative $z$, as if the linear potential went on there. It vanishes at $x=-a_n$, that is, at

$$z=-d_n,\qquad d_n=L\delta_n .$$

As far as the well side can tell, the finite barrier is a hard wall at $-d_n$. In a linear potential, moving the wall by $-d_n$ translates the whole problem and changes every potential energy by $-eFd_n$. Hence $\Delta_n=eFd_n$ without approximation. What remains is to find $d_n$. Near a high barrier $\psi$ is almost a straight line of relative slope $\kappa_0$, so it extrapolates to zero at $-1/\kappa_0$ for each level. The electron gains room by penetrating the barrier, and the energy falls.

## Lemma 2: expansion near a hard-wall zero

**Lemma 2.** For fixed $a=a_n$ and small $\delta$,

$$R(-a+\delta)=\frac1\delta-\frac{a\delta}{3}+\frac{\delta^2}{4}+O(\delta^3).\tag{4}$$

*Proof.* Write $A=\mathrm{Ai}'(-a)$. It is nonzero, since a solution vanishing together with its slope would vanish identically. Repeated differentiation of the Airy equation gives

$$\mathrm{Ai}'''=\mathrm{Ai}+x\mathrm{Ai}',\qquad \mathrm{Ai}''''=2\mathrm{Ai}'+x\mathrm{Ai}''.$$

At $x=-a$ both $\mathrm{Ai}$ and $\mathrm{Ai}''$ vanish, so the third and fourth derivatives are $-aA$ and $2A$. Taylor's formula yields

$$\mathrm{Ai}(-a+\delta)=A\left[\delta-\frac{a\delta^3}{6}+\frac{\delta^4}{12}+O(\delta^5)\right],$$

$$\mathrm{Ai}'(-a+\delta)=A\left[1-\frac{a\delta^2}{2}+\frac{\delta^3}{3}+O(\delta^4)\right].$$

Divide the second by the first, taking $1/\delta$ out and using $1/(1-u)=1+u+O(u^2)$:

$$R=\frac1\delta\left(1-\frac{a\delta^2}{2}+\frac{\delta^3}{3}\right)\left(1+\frac{a\delta^2}{6}-\frac{\delta^3}{12}\right)+O(\delta^3).$$

The $\delta^2$ terms in the product add to $-a/2+a/6=-a/3$, and the $\delta^3$ terms to $1/3-1/12=1/4$. ∎

## Proof of the theorem

Write $a=a_n$ and $\delta=\delta_n$. The right side of (3) is

$$\sqrt{q^2-a+\delta}=q-\frac{a}{2q}+\frac{\delta}{2q}+O(q^{-3}).$$

Since $\delta\to0$, equation (3) first gives $\delta^{-1}[1+O(\delta^2)]=q[1+O(q^{-2})]$, hence $\delta=1/q+O(q^{-3})$. Insert this into the small terms of (3) and (4):

$$\frac1\delta=q-\frac{a}{2q}+\frac{1}{2q^2}+\frac{a}{3q}-\frac{1}{4q^2}+O(q^{-3})
=q-\frac{a}{6q}+\frac{1}{4q^2}+O(q^{-3}).$$

Inversion gives

$$\delta=\frac1q\left[1+\frac{a}{6q^2}-\frac{1}{4q^3}+O(q^{-4})\right].\tag{5}$$

Now multiply by $eFL$. The prefactor becomes $eFL/(\kappa_0L)=eF/\kappa_0$. By (1), $a/q^2=a\,eFL/V_0=E_n^\infty/V_0$, and $1/q^3=(1/\kappa_0L)(eFL/V_0)=eF/(\kappa_0V_0)$. This is (2). ∎

Solving (3) numerically at $q=200$ for $n=1,2,3$ gives $0.1667$ for the coefficient of $E_n^\infty/V_0$, once the last term of (5) is allowed for. Subtracting the $a/6q^2$ term instead gives $-0.2480$, $-0.2438$ and $-0.2386$ for the coefficient of $eF/(\kappa_0V_0)$. The drift away from $-1/4$ is a trace of the next order, identified below.

**Remark: which decay constant.** One may prefer the constant $\kappa(E_n)$ at the level itself. Put $K=\kappa(E_n)L$. Equations (3) and (4) say $K=1/\delta-a\delta/3+O(\delta^2)$, so $\delta=K^{-1}[1-a/(3K^2)+O(K^{-3})]$ and

$$\Delta_n=\frac{eF}{\kappa(E_n)}\left[1-\frac{E_n^\infty}{3V_0}+\dots\right].$$

Both choices have the same limit, but the first correction in $E_n^\infty/V_0$ is twice as large in magnitude here, and of opposite sign. Putting the level energy into the decay constant alone does not improve the estimate, because the bending of $\psi$ inside the well enters at the same order.

## A second limit: levels near the barrier top

Suppose the potential changes little over the displacement, $eFd_n\ll E_n$. Near the interface the well solution is then approximately $\sin k(z+d_n)$, with $\hbar^2k^2/2m=E_n$. Matching gives $k\cot kd_n=\kappa$, or $\tan kd_n=k/\kappa$. Since $k^2+\kappa^2=\kappa_0^2$, this means $\sin kd_n=k/\kappa_0$, and

$$\Delta_n\simeq\frac{eF}{\kappa_0}\,\frac{\arcsin s}{s},\qquad s=\frac{k}{\kappa_0}=\sqrt{\frac{E_n}{V_0}}.\tag{6}$$

For small $s$ the series $\arcsin s/s=1+s^2/6+3s^4/40+\dots$ reproduces the coefficient $1/6$. Its next term corresponds to $3a^2/(40q^4)$ in the bracket of (5). Multiplied by $q^3$ at $q=200$ and $a=5.52$, this is $0.0114$, which accounts for the drift from $-0.25$ to $-0.2386$ for $n=3$.

As a level approaches the barrier top, $s\to1$ and the factor tends to $\pi/2$. In a well with many bound levels, the lowering thus grows from about $eF/\kappa_0$ at the bottom towards $1.57\,eF/\kappa_0$ at the top. The limit is approached slowly: at $q=10$, where the well holds more than 200 levels, equation (3) gives a factor of $1.52$ for a level at $E=0.997\,V_0$. This is the sense in which the uniform law fails for high subbands.

## Proposition 1: probability in the barrier

**Proposition 1.** The probability $P_n$ of finding the electron at $z<0$ obeys

$$\frac{P_n}{1-P_n}=\frac{eF}{2\kappa(E_n)V_0}.\tag{7}$$

*Proof.* Normalize $\psi$ over all $z$. Multiply the wave equation for $z>0$ by $\psi'$ and integrate from $0$ to $\infty$. The first term is

$$-\frac{\hbar^2}{2m}\int_0^\infty\psi''\psi'\,dz=\frac{\hbar^2}{4m}\psi'(0)^2 .$$

The second is integrated by parts:

$$\int_0^\infty(eFz-E)\psi\psi'\,dz=\frac{E}{2}\psi(0)^2-\frac{eF}{2}\int_0^\infty\psi^2dz .$$

The sum vanishes, and the last integral is $1-P_n$. Doubling gives

$$\frac{\hbar^2}{2m}\psi'(0)^2+E\psi(0)^2=eF(1-P_n).$$

With $\psi'(0)=\kappa\psi(0)$ and $\hbar^2\kappa^2/2m=V_0-E$, the left side is $V_0\psi(0)^2$. In the barrier $\psi=\psi(0)e^{\kappa z}$, so $P_n=\psi(0)^2/2\kappa$. Eliminating $\psi(0)^2$ gives (7). ∎

At leading order $P_n=eF/(2\kappa_0V_0)$, again the same for all $n$. This fits the theorem: by the Hellmann–Feynman relation $dE_n/dV_0=P_n$, and since $\kappa_0\propto V_0^{1/2}$, the derivative of $-eF/\kappa_0$ with respect to $V_0$ is $+eF/(2\kappa_0V_0)$.

## Proposition 2: the role of the uniform force

**Proposition 2.** Let $V(z)$ for $z>0$ be a smooth confining potential with $V(0)=0$, and let $\psi$ be a normalized hard-wall state of energy $E^\infty$. Assume that the decaying solution depends smoothly on energy. At leading order in $1/\kappa_0$, a high barrier of equal mass lowers the level by

$$\Delta=\frac{1}{\kappa_0}\left\langle\frac{dV}{dz}\right\rangle,\tag{8}$$

with the average taken in $\psi$.

*Proof.* The integration used for Proposition 1, now with $\psi(0)=0$, gives

$$\frac{\hbar^2}{2m}\psi'(0)^2=\left\langle\frac{dV}{dz}\right\rangle .$$

Let $\phi$ be the finite-barrier state, of energy $E$. Multiply its equation by $\psi$, that of $\psi$ by $\phi$, subtract, and integrate over $z>0$:

$$-\frac{\hbar^2}{2m}\big[\phi'\psi-\psi'\phi\big]_0^\infty=(E-E^\infty)\int_0^\infty\phi\psi\,dz .$$

The upper limit contributes nothing. At the lower limit $\psi(0)=0$, so the left side is $-(\hbar^2/2m)\psi'(0)\phi(0)$. Here $\phi(0)=\phi'(0)/\kappa(E)$. As the barrier rises, $\phi\to\psi$, the integral tends to $1$ and $\kappa(E)/\kappa_0\to1$. Thus $E^\infty-E\to(\hbar^2/2m)\psi'(0)^2/\kappa_0$, which is (8). ∎

A uniform force has the same average $eF$ in every state. In a fixed well that flattens away from the interface, higher states sample a weaker force and, at this order, are lowered less. The proposition assumes that $V(z)$ does not respond when the barrier is changed.

## Proposition 3: unequal masses

**Proposition 3.** Let the masses be $m_w$ in the well and $m_b$ in the barrier, with $\psi$ and $\psi'/m$ continuous. With $L$, $\kappa_0$ and $q$ defined by $m_w$, and $r=\sqrt{m_w/m_b}$,

$$\Delta_n=\frac{eF}{r\kappa_0}\left[1+\left(\frac12-\frac{1}{3r^2}\right)\frac{E_n^\infty}{V_0}+O(q^{-3})\right].\tag{9}$$

*Proof.* The slope ratio on the well side is

$$\frac{\psi'(0^+)}{\psi(0)}=\frac{m_w}{m_b}\frac{\sqrt{2m_b(V_0-E)}}{\hbar}=r\,\frac{\sqrt{2m_w(V_0-E)}}{\hbar},$$

so the right side of (3) gains a factor $r$. With (4) and $\delta\simeq1/(rq)$ in the small term,

$$\frac1\delta=rq-\frac{ra}{2q}+\frac{a}{3rq}+O(q^{-2})=rq\left[1-\frac{a}{q^2}\left(\frac12-\frac1{3r^2}\right)+O(q^{-3})\right].$$

Inversion and multiplication by $eFL$ give (9). ∎

For $r=1$ the coefficient returns to $1/6$. It vanishes for $r^2=2/3$, that is, for $m_b=1.5\,m_w$.

## Worked example: a GaN channel under AlN

Take the rough round values $m=0.20$ electron masses, $V_0=1.9$ eV and $F=1$ MV/cm, so $eF=0.1$ eV/nm. With $\hbar^2/2m=0.1905$ eV nm²,

$$L=(0.1905/0.1)^{1/3}=1.240\ \text{nm},\qquad \kappa_0=\sqrt{1.9/0.1905}=3.158\ \text{nm}^{-1}.$$

The energy unit is $eFL=0.1240$ eV, and the leading lowering is $0.1/3.158$ eV $=31.7$ meV.

| $n$ | $E_n^\infty$ (eV) | $E_n$ (eV) | $\Delta_n$ (meV) |
|---|---|---|---|
| 1 | 0.2898 | 0.2575 | 32.4 |
| 2 | 0.5068 | 0.4737 | 33.1 |
| 3 | 0.6844 | 0.6506 | 33.8 |

Direct diagonalization of the full potential on a grid agrees with the matching condition (3) to within 0.02 meV for these levels. For $n=1$ the bracket in (2) is $1+0.0254-0.0042=1.0212$, which gives 32.3 meV. For $n=3$, equation (6) has $s=\sqrt{0.6506/1.9}=0.585$ and a factor of $1.068$, which gives 33.8 meV. Using $eF/\kappa(E_n)$ alone would give 34.06 and 39.05 meV for $n=1$ and $3$.

The ground level drops by 11% of its hard-wall value, yet the spacing between the first two subbands changes only from 216.9 to 216.2 meV. In this model the barrier penetration nearly cancels from intersubband energies. The barrier probabilities are 0.89%, 0.95% and 1.02%, against the leading value of 0.83%. For $n=1$, (7) gives $0.03406/(2\times1.9)=0.00896$ for $P/(1-P)$, hence $P=0.89\%$.

## Comparison with the real device

AlN/GaN channels hold roughly $10^{13}$ electrons per cm² or a few times that, so the chosen field belongs to the low end. The first departure from the model is that the electrons bend their own well. Let $n_s$ be the sheet density, $\varepsilon$ the permittivity and $N(z)$ the fraction of electrons between the interface and $z$. With a background field $F_b$, the field is $F_b+(en_s/\varepsilon)(1-N)$. Its average over the ground-state charge is $F_b+en_s/2\varepsilon$, because $\int_0^1(1-N)\,dN=1/2$. For $F_b=0.10$ MV/cm and a relative permittivity of 9, a mean of 1 MV/cm requires $n_s=9.0\times10^{12}$ cm⁻², and the interface field is 1.90 MV/cm.

In this self-consistent Hartree well, built from the ground subband behind a hard wall and then held fixed, the second state feels a mean field of only 0.24 MV/cm. The lowerings are 37.1 and 8.3 meV for the first two levels, against 31.7 and 7.6 meV from (8). In this frozen well the two differ by a factor of 4.5, as Proposition 2 leads one to expect. With the same well and a 40 eV barrier, the computed lowerings agree with (8) within 6% of its value, as a leading-order rule should. The frozen well is not self-consistent with the finite barrier, however. At fixed $n_s$ the charge follows the displaced wall, so the whole well translates by about $1/\kappa_0$, and levels counted from the band edge at the interface all drop by about the interface force times $1/\kappa_0$, here 60 meV. Solving the Hartree problem again with the finite barrier gives lowerings of 62.3 and 62.5 meV, and the spacing changes only from 95.8 to 95.6 meV; the frozen well with the finite barrier would give 125 meV. At 300 K about 9% of the electrons occupy excited subbands. With this charge included in the well the spacing becomes 121 meV, far below the triangular value, and the first four levels are lowered by 62.4 to 62.6 meV. Exchange, correlation and image forces are left out.

Some other omissions are sized one at a time in the triangular well:

- A barrier mass of 0.30 raises the lowerings to 38.7, 38.9 and 39.1 meV. They are nearly equal because this mass ratio is the special value $1.5$ of Proposition 3.
- Two-band nonparabolicity in the barrier alone, with barrier mass $m[1-(V_0-E)/E_g]$ and a rough gap $E_g=6.2$ eV, reduces the lowerings to 28.2, 29.7 and 31.0 meV. The well is kept parabolic here, so this is not the full two-band effect.
- A rough interface polarization charge of $6\times10^{13}\,e$/cm² gives a field step of about 12 MV/cm at the interface. Less the interface field in the channel, this leaves a barrier field of about 10 MV/cm. With the barrier rising away from the channel, the lowerings fall by 4 to 5%. This field is more than 0.8 of a rough bulk breakdown field of 12 MV/cm. Across a 3 nm layer the potential drop is only about 3 eV, half the gap, so the bulk avalanche figure does not apply directly to so thin a barrier.
- Through a flat barrier 3 nm thick, the ground-state density is attenuated to $2\times10^{-8}$, so the finite thickness is unimportant for the level energy.

The length $1/\kappa_0=0.32$ nm is only 1.3 times a rough atomic bilayer height of 0.25 nm. An effective-mass envelope is strained on that scale, and the resulting error is not determined here. For an AlN/GaN channel with about $10^{13}$ electrons per cm², a lowering of some tens of meV for the ground subband is a reasonable model estimate. At higher density the interface field is larger, and so is the lowering: about 173 meV for both of the first two levels at $2.5\times10^{13}$ cm⁻² in the Hartree model. In a bent well held fixed the subbands are lowered unequally, by (8). When the well relaxes with its charge at fixed $n_s$, the lowering is again nearly the same for all low subbands, with the interface field in the role of $F$. The remaining values are in the numerical output.

## Numbers as computed

```
mass 0.20 electron masses
barrier height V0 1.90 eV
field F 1.00 MV/cm
hbar^2/(2m) 0.1905 eV nm^2
Airy length L 1.2396 nm
energy unit eFL 0.1240 eV
decay constant kappa0 3.1581 1/nm
wall displacement 1/kappa0 0.3166 nm
leading lowering eF/kappa0 31.66 meV
n=1: Airy zero magnitude 2.33811
n=1: hard, finite 0.28984, 0.25746 eV
n=1: computed lowering 32.38 meV
n=1: with next terms 32.34 meV
n=1: eF/kappa(E) 34.06 meV
n=1: barrier probability 0.888 %
n=2: Airy zero magnitude 4.08795
n=2: hard, finite 0.50676, 0.47366 eV
n=2: computed lowering 33.10 meV
n=2: with next terms 32.94 meV
n=2: eF/kappa(E) 36.55 meV
n=2: barrier probability 0.953 %
n=3: Airy zero magnitude 5.52056
n=3: hard, finite 0.68435, 0.65058 eV
n=3: computed lowering 33.77 meV
n=3: with next terms 33.43 meV
n=3: eF/kappa(E) 39.05 meV
n=3: barrier probability 1.017 %
leading barrier probability 0.833 %
spacing 1-2: hard, finite 216.92, 216.19 meV
spacing 2-3: hard, finite 177.59, 176.93 meV
coefficient of E/V0, n=1..3: 0.1667 0.1667 0.1667
coefficient of eF/(kappa0 V0), n=1..3: -0.2480 -0.2438 -0.2386
barrier mass tried 0.30 electron masses
barrier gap (rough) 6.2 eV
relative permittivity (rough) 9.0
bound interface charge (rough) 6.0e+13 e/cm2
barrier field 10.26 MV/cm
lowering with barrier mass, n=1..3: 38.74 38.88 39.06 meV
lowering with barrier nonparabolicity, n=1..3: 28.15 29.68 30.97 meV
lowering with barrier field, n=1..3: 31.04 31.60 32.10 meV
bent well: density 8.953e+12 1/cm2
bent well: background field 0.10 MV/cm
bent well: interface field 1.90 MV/cm
bent well n=1: mean field 1.000 MV/cm
bent well n=1: rule, computed lowering 31.66, 37.07 meV
bent well n=2: mean field 0.240 MV/cm
bent well n=2: rule, computed lowering 7.61, 8.29 meV
bent well: spacing 1-2 124.6 meV
Fermi level above n=1 96.9 meV
excited share at 300 K 8.99 %
density attenuation over 3.0 nm 2.2e-08
barrier field / rough breakdown field of 12 MV/cm: 0.86
(1/kappa0) / rough bilayer of 0.25 nm: 1.27
```
